# Thermionic diode noise from opposing Poisson emissions: test program

```python
# Result under test: an ideal thermionic diode at fixed voltage V has one-sided
# low-frequency current noise S = 2 q I_s (exp(qV/kT) + 1) = 2 q I coth(qV/2kT),
# and S = 4 k T G0 at V = 0, where G0 is the zero-bias conductance.
# I: net current; I_s: saturation current; phi: barrier (eV); T: temperature (K).
# Other quantities are in SI units, except band masses (m_e) and scaled variables.
import numpy as np
from scipy.constants import e as q, k as kB, h, hbar, m_e, epsilon_0
from scipy.integrate import quad

T0 = 300.0
VT = kB * T0 / q
side = 10e-6
area = side**2
phi0 = 0.60
doping = 1e22
eps_r = 11.7
eps = eps_r * epsilon_0
m_long, m_tran = 0.92, 0.19
mobility = 0.12
epi_length = 1e-6
flicker_strength = 1e-10


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Valley emission and density by direct momentum sums (units m_e = kT = 1).
def valley_sums(masses, normal):
    u = np.linspace(-7, 7, 91)
    p = [np.sqrt(m) * u for m in masses]
    px, py, pz = np.meshgrid(*p, indexing="ij", sparse=True)
    weight = np.exp(-px**2 / (2 * masses[0]) - py**2 / (2 * masses[1])
                    - pz**2 / (2 * masses[2]))
    speed = (normal[0] * px / masses[0] + normal[1] * py / masses[1]
             + normal[2] * pz / masses[2])
    cell = np.prod([a[1] - a[0] for a in p])
    flux_mass = np.sum(np.maximum(speed, 0) * weight) * cell / (2 * np.pi)
    return flux_mass, np.sum(weight) * cell


valley = (m_long, m_tran, m_tran)
along, density_sum = valley_sums(valley, (1, 0, 0))
across, _ = valley_sums(valley, (0, 1, 0))
diagonal, _ = valley_sums(valley, np.ones(3) / np.sqrt(3))
mass_100 = 2 * m_tran + 4 * np.sqrt(m_long * m_tran)
mass_111 = 6 * np.sqrt((m_tran**2 + 2 * m_long * m_tran) / 3)
assert close(2 * along + 4 * across, mass_100, 5e-3)
assert close(6 * diagonal, mass_111, 5e-3)
Nc = 12 * (2 * np.pi * m_e * kB * T0 / h**2)**1.5 * np.sqrt(np.prod(valley))
Nc_sum = 12 * (m_e * kB * T0)**1.5 / h**3 * density_sum
assert close(Nc_sum, Nc, 1e-5)

richardson = 4 * np.pi * q * mass_100 * m_e * kB**2 / h**3


def saturation(phi, T=T0):
    return area * richardson * T**2 * np.exp(-phi * q / (kB * T))


# Explicit count of electron slots: net charge is +1, 0 or -1 in each slot.
node, weight = np.polynomial.legendre.leggauss(80)
x_low, w_low = 4 * (node - 1), 4 * weight
x_high, w_high = 20 * (node + 1), 20 * weight
x_all = np.concatenate([x_low, x_high])
w_all = np.concatenate([w_low, w_high])


def slot_count(V, phi, T=T0, rounding=None):
    """Current and noise; rounding is the tunnelling energy scale over kT."""
    thermal = kB * T
    energy = phi * q / thermal + x_all[:, None] + x_high[None, :]
    f_semi = 1 / (1 + np.exp(energy - q * V / thermal))
    f_metal = 1 / (1 + np.exp(energy))
    if rounding is None:
        trans = (x_all > 0).astype(float)
    else:
        trans = 1 / (1 + np.exp(-x_all / rounding))
    forward = trans[:, None] * f_semi * (1 - f_metal)
    backward = trans[:, None] * f_metal * (1 - f_semi)
    net = forward - backward
    variance = forward + backward - net**2
    w2 = w_all[:, None] * w_high[None, :]
    rate = area * 4 * np.pi * mass_100 * m_e * thermal**2 / h**3
    return q * rate * np.sum(w2 * net), 2 * q**2 * rate * np.sum(w2 * variance)


def conductance(V, barrier, step=1e-4):
    upper = slot_count(V + step, barrier(V + step))[0]
    lower = slot_count(V - step, barrier(V - step))[0]
    return (upper - lower) / (2 * step)


Is = saturation(phi0)
G0 = q * Is / (kB * T0)


def current(V):
    return Is * np.expm1(V / VT)


def noise(V):
    return 2 * q * Is * (np.exp(V / VT) + 1)


biases = [-0.20, -0.05, 0.0, 0.05, 0.20]
for V in biases:
    I_slot, S_slot = slot_count(V, phi0)
    assert abs(I_slot - current(V)) < 1e-5 * (abs(current(V)) + Is)
    assert close(S_slot, noise(V), 1e-5)
    if V != 0:
        assert close(S_slot, 2 * q * I_slot / np.tanh(V / (2 * VT)), 1e-5)
G_slot = conductance(0.0, lambda V: phi0)
S_zero = slot_count(0.0, phi0)[1]
assert close(G_slot, G0, 1e-4)
assert close(S_zero, 4 * kB * T0 * G_slot, 1e-4)
g_forward = conductance(0.2, lambda V: phi0)
thermal_ratio = slot_count(0.2, phi0)[1] / (4 * kB * T0 * g_forward)
assert close(thermal_ratio, (1 + np.exp(-0.2 / VT)) / 2, 1e-4)

# Low barrier: Poisson statistics fail, equilibrium thermal noise does not.
phi_low = VT
S_low = slot_count(0.0, phi_low)[1]
G_low = conductance(0.0, lambda V: phi_low)
assert close(S_low, 4 * kB * T0 * G_low, 1e-4)
poisson_excess = 4 * q * saturation(phi_low) / S_low - 1
assert poisson_excess > 0.1
I_deg, S_deg = slot_count(0.1, phi_low)
deg_ratio = S_deg / (2 * q * I_deg / np.tanh(0.1 / (2 * VT)))
assert deg_ratio < 0.8

# Pulse trains: unit charge and unit pulse duration, exponential waiting times.
rng = np.random.default_rng(20)
samples_per_pulse, segment, duration = 20, 2000, 200000
dt = 1 / samples_per_pulse


def event_counts(rate):
    gaps = rng.exponential(1 / rate, int(1.02 * rate * duration))
    times = np.cumsum(gaps)
    assert times[-1] > duration
    index = (times[times < duration] / dt).astype(int)
    return np.bincount(index, minlength=duration * samples_per_pulse)


def pulse_spectrum(rate_forward, rate_backward):
    counts = event_counts(rate_forward) - event_counts(rate_backward)
    total = np.concatenate([[0], np.cumsum(counts)])
    trace = total[samples_per_pulse:] - total[:-samples_per_pulse]
    pieces = len(trace) // segment
    trace = trace[:pieces * segment].reshape(pieces, segment)
    power = np.mean(np.abs(np.fft.rfft(trace, axis=1))**2, axis=0)
    return trace.mean(), 2 * dt / segment * power


frequency = np.fft.rfftfreq(segment, dt)
pulse_results = []
for r_f, r_b in [(3.0, 1.0), (2.0, 2.0)]:
    mean, spectrum = pulse_spectrum(r_f, r_b)
    shape = np.sinc(frequency)**2
    low = np.mean(spectrum[1:11]) / np.mean(shape[1:11])
    middle = np.mean(spectrum[45:56]) / np.mean(shape[45:56])
    assert abs(mean - (r_f - r_b)) < 0.03
    # Statistical error is below one percent; finite segments add leakage.
    assert close(low, 2 * (r_f + r_b), 0.04)
    assert close(middle, 2 * (r_f + r_b), 0.06)
    pulse_results.append((r_f, r_b, mean, low, 2 * (r_f + r_b)))

# Depletion layer and image-force rounding for the same contact.
V_built = phi0 - VT * np.log(Nc / doping)


def field(V):
    return np.sqrt(2 * q * doping * (V_built - V - VT) / eps)


for V in [-0.2, 0.0, 0.2]:
    charge_integral = quad(lambda s: q * doping * (1 - np.exp(-s / VT)),
                           0, V_built - V)[0]
    assert close(field(V), np.sqrt(2 * charge_integral / eps), 3e-3)


def lowering(V):
    return np.sqrt(q * field(V) / (4 * np.pi * eps))


def moving_barrier(V):
    return phi0 + lowering(0.0) - lowering(V)


F0 = field(0.0)
width = eps * F0 / (q * doping)
x_top = np.sqrt(q / (16 * np.pi * eps * F0))


def image_energy(x):
    return -q**2 / (16 * np.pi * eps * x) - q * F0 * x


scan = image_energy(np.linspace(0.5, 2, 20001) * x_top)
assert close(-scan.max() / q, lowering(0.0), 1e-5)
curvature = q**2 / (8 * np.pi * eps * x_top**3)
dx = 1e-3 * x_top
curvature_fd = -(image_energy(x_top + dx) - 2 * image_energy(x_top)
                 + image_energy(x_top - dx)) / dx**2
assert close(curvature_fd, curvature, 1e-4)
omega = np.sqrt(curvature / (m_tran * m_e))
rounding = hbar * omega / (2 * np.pi * kB * T0)
I_tun, S_tun = slot_count(0.05, phi0, rounding=rounding)
tunnel_factor = I_tun / slot_count(0.05, phi0)[0]
assert close(tunnel_factor, np.pi * rounding / np.sin(np.pi * rounding), 1e-4)
assert close(S_tun, 2 * q * I_tun / np.tanh(0.05 / (2 * VT)), 1e-5)

image_change = {}
for V in [-0.2, 0.2]:
    I_img, S_img = slot_count(V, moving_barrier(V))
    assert close(S_img, 2 * q * I_img / np.tanh(V / (2 * VT)), 1e-5)
    image_change[V] = S_img / noise(V) - 1
    assert abs(image_change[V]) > 0.02
assert close(conductance(0.0, moving_barrier), G0, 1e-4)

# Diffusion through the barrier region compared with emission over its top.
v_emit = richardson * T0**2 / (q * Nc)
barrier_integral = quad(lambda x: np.exp(-F0 * (x - x**2 / (2 * width)) / VT),
                        0, width, epsabs=0, epsrel=1e-8)[0]
v_diff = mobility * VT / barrier_integral
assert close(v_diff, mobility * F0, 0.10)
diffusion_loss = 1 - 1 / (1 + v_emit / v_diff)

# Series resistance, capacitance and assumed flicker noise.
R_series = epi_length / (q * doping * mobility * area)
capacitance = eps * area / width
f_equal = np.sqrt(G0 / R_series) / (2 * np.pi * capacitance)
junction = G0 + 2j * np.pi * f_equal * capacitance
assert close((1 / (R_series + 1 / junction)).real, 2 * G0, 0.01)
f_corner = flicker_strength * current(0.2)**2 / noise(0.2)
S_hot = slot_count(0.0, phi0, T=350.0)[1]
assert close(S_hot, 4 * q * saturation(phi0, 350.0), 1e-5)

print("INPUTS (rough typical values, silicide on n-type silicon)")
print(f"temperature {T0:.0f} K; kT/q {VT*1e3:.3f} mV")
print(f"contact side {side*1e6:.0f} um; barrier at V=0 {phi0:.2f} eV")
print(f"doping {doping*1e-6:.1e} cm^-3; relative permittivity {eps_r}")
print(f"valley masses {m_long}, {m_tran} m_e; mobility {mobility*1e4:.0f} cm2/Vs")
print("RESULTS")
print(f"emission mass, <100> {mass_100:.3f} m_e")
print(f"ideal Richardson constant {richardson*1e-4:.1f} A/cm2K2")
print(f"saturation current I_s {Is*1e9:.4f} nA")
print(f"emission rate each way at V=0 {Is/q:.4e} 1/s")
print(f"conductance G0 {G0*1e9:.3f} nS; resistance {1e-6/G0:.3f} Mohm")
print(f"4 q I_s {4*q*Is:.4e} A2/Hz")
print(f"4 k T G0, G0 by finite difference {4*kB*T0*G_slot:.4e} A2/Hz")
print(f"noise amplitude at V=0 {np.sqrt(noise(0))*1e15:.2f} fA/sqrt(Hz)")
print(f"rms current at V=0 in 10 kHz {np.sqrt(noise(0)*1e4)*1e12:.3f} pA")
print("V (V) | I (nA) | S (A2/Hz) | S/(2q|I|)")
for V in biases:
    ratio = "infinite" if V == 0 else f"{noise(V)/(2*q*abs(current(V))):.5f}"
    print(f"{V:+.2f} | {current(V)*1e9:.4f} | {noise(V):.4e} | {ratio}")
print(f"S/(4kTg) at +0.20 V {thermal_ratio:.5f}")
print("PULSE TEST (unit charge, unit pulse duration)")
for r_f, r_b, mean, low, expected in pulse_results:
    print(f"rates {r_f:.0f},{r_b:.0f}: mean {mean:.3f}, S {low:.3f}, "
          f"theory {expected:.3f}")
print("LOW BARRIER, phi = kT")
print(f"Poisson overestimate of S at V=0 {poisson_excess*100:.1f} %")
print(f"true S / coth formula at +0.10 V {deg_ratio:.3f}")
print("NEGLECTED EFFECTS")
print(f"built-in potential {V_built:.3f} V; depletion width {width*1e9:.0f} nm")
print(f"peak field: V=0 {F0*1e-8:.4f}, V=-0.20 {field(-0.2)*1e-8:.4f} MV/cm")
print(f"image lowering at V=0 {lowering(0)*1e3:.1f} meV")
print(f"image effect on S: -0.20 V {image_change[-0.2]*100:+.1f} %, "
      f"+0.20 V {image_change[0.2]*100:+.1f} %")
print(f"rate gain for a parabolic top, light mass (not this contact) {100*(tunnel_factor-1):.1f} %")
print(f"drift-diffusion loss in both rates, rough estimate {100*diffusion_loss:.1f} %")
print(f"barrier-top occupation at +0.20 V {np.exp(-(phi0-0.2)/VT):.2e}")
print(f"bulk doping / band density {doping/Nc:.2e}")
print(f"<111> over <100> emission {mass_111/mass_100:.3f}")
print(f"series resistance {R_series:.1f} ohm")
print(f"series resistance times g at +0.20 V {100*R_series*g_forward:.2f} %")
print(f"capacitance {capacitance*1e15:.1f} fF")
print(f"frequency where series-resistor noise equals S(0) {f_equal*1e-6:.0f} MHz")
print(f"assumed 1/f strength {flicker_strength:.0e} (S = strength I^2/f)")
print(f"1/f corner at +0.20 V {f_corner:.0f} Hz")
print(f"S at V=0, 350 K {S_hot:.3e} A2/Hz; over 300 K {S_hot/S_zero:.1f}")
print("OK")
```

Output:

```
INPUTS (rough typical values, silicide on n-type silicon)
temperature 300 K; kT/q 25.852 mV
contact side 10 um; barrier at V=0 0.60 eV
doping 1.0e+16 cm^-3; relative permittivity 11.7
valley masses 0.92, 0.19 m_e; mobility 1200 cm2/Vs
RESULTS
emission mass, <100> 2.052 m_e
ideal Richardson constant 246.6 A/cm2K2
saturation current I_s 1.8482 nA
emission rate each way at V=0 1.1536e+10 1/s
conductance G0 71.491 nS; resistance 13.988 Mohm
4 q I_s 1.1845e-27 A2/Hz
4 k T G0, G0 by finite difference 1.1845e-27 A2/Hz
noise amplitude at V=0 34.42 fA/sqrt(Hz)
rms current at V=0 in 10 kHz 3.442 pA
V (V) | I (nA) | S (A2/Hz) | S/(2q|I|)
-0.20 | -1.8474 | 5.9249e-28 | 1.00087
-0.05 | -1.5810 | 6.7784e-28 | 1.33797
+0.00 | 0.0000 | 1.1845e-27 | infinite
+0.05 | 10.9371 | 4.6891e-27 | 1.33797
+0.20 | 4230.6843 | 1.3568e-24 | 1.00087
S/(4kTg) at +0.20 V 0.50022
PULSE TEST (unit charge, unit pulse duration)
rates 3,1: mean 1.997, S 7.838, theory 8.000
rates 2,2: mean 0.003, S 8.013, theory 8.000
LOW BARRIER, phi = kT
Poisson overestimate of S at V=0 17.4 %
true S / coth formula at +0.10 V 0.579
NEGLECTED EFFECTS
built-in potential 0.395 V; depletion width 219 nm
peak field: V=0 0.0338, V=-0.20 0.0420 MV/cm
image lowering at V=0 20.4 meV
image effect on S: -0.20 V +9.4 %, +0.20 V -13.0 %
rate gain for a parabolic top, light mass (not this contact) 5.8 %
drift-diffusion loss in both rates, rough estimate 11.5 %
barrier-top occupation at +0.20 V 1.91e-07
bulk doping / band density 3.64e-04
<111> over <100> emission 1.048
series resistance 52.0 ohm
series resistance times g at +0.20 V 0.85 %
capacitance 47.4 fF
frequency where series-resistor noise equals S(0) 125 MHz
assumed 1/f strength 1e-10 (S = strength I^2/f)
1/f corner at +0.20 V 1319 Hz
S at V=0, 350 K 4.440e-26 A2/Hz; over 300 K 37.5
OK
```
